# Reduced Stiffness and Shear Anisotropy of a Traction-Free Cubic (001) Film: a program that tests the result

```python
# Result under test: a traction-free cubic (001) film has in-plane stiffness
#   Q11 = C11 - C12^2/C11, Q12 = C12 - C12^2/C11, Q66 = C44,
# so 2*Q66/(Q11-Q12) equals the bulk Zener ratio A = 2*C44/(C11-C12).
# Symbols: C11, C12, C44 cubic elastic constants (GPa); Q reduced stiffness
# for (e1, e2, gamma12), gamma = engineering shear; M = Q11+Q12 biaxial
# modulus; axis 3 is the film normal. Rows of a "frame" are the film axes.
import numpy as np
import sympy as sp
from scipy.optimize import minimize, brentq

PAIRS = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]
IN_PLANE, OUT_OF_PLANE = [0, 1, 5], [2, 3, 4]


def stiffness(c11, c12, c44, frame):
    """6x6 stiffness of a cubic crystal, seen in the given film frame."""
    d = np.eye(3)
    t = c12 * np.einsum('ij,kl->ijkl', d, d)
    t += c44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for a in range(3):
        t[a, a, a, a] += c11 - c12 - 2 * c44
    t = np.einsum('ia,jb,kc,ld,abcd->ijkl', frame, frame, frame, frame, t,
                  optimize=True)
    return np.array([[t[i, j, k, l] for k, l in PAIRS] for i, j in PAIRS])


def film(c6):
    """Apply unit in-plane strains, solve for zero traction, read stresses."""
    q = np.zeros((3, 3))
    for col, index in enumerate(IN_PLANE):
        strain = np.zeros(6)
        strain[index] = 1.0
        traction = (c6 @ strain)[OUT_OF_PLANE]
        block = c6[np.ix_(OUT_OF_PLANE, OUT_OF_PLANE)]
        strain[OUT_OF_PLANE] = -np.linalg.solve(block, traction)
        q[:, col] = (c6 @ strain)[IN_PLANE]
    return q


def shear_ratio(q):
    return 4 * q[2, 2] / (q[0, 0] + q[1, 1] - 2 * q[0, 1])


def turned(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, s, 0], [-s, c, 0], [0, 0, 1.0]])


def tilted(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[1.0, 0, 0], [0, c, s], [0, -s, c]])


CUBE = np.eye(3)
normal = np.ones(3) / np.sqrt(3)
first = np.array([1.0, -1.0, 0]) / np.sqrt(2)
FRAME111 = np.array([first, np.cross(normal, first), normal])

# Symbolic elimination, starting from the cubic energy density
e1, e2, e3, g4, g5, g6 = sp.symbols('e1 e2 e3 g4 g5 g6')
s11, s12, s44 = sp.symbols('C11 C12 C44', positive=True)
energy2 = (s11 * (e1**2 + e2**2 + e3**2) / 2 + s12 * (e1*e2 + e2*e3 + e3*e1)
           + s44 * (g4**2 + g5**2 + g6**2) / 2)
free = sp.solve([sp.diff(energy2, v) for v in (e3, g4, g5)], [e3, g4, g5],
                dict=True)[0]
q_sym = sp.hessian(sp.expand(energy2.subs(free)), (e1, e2, g6))
zener_sym = 2 * s44 / (s11 - s12)
assert sp.simplify(free[e3] + s12 / s11 * (e1 + e2)) == 0
assert sp.simplify(2*q_sym[2, 2] / (q_sym[0, 0] - q_sym[0, 1]) - zener_sym) == 0

# Random stable crystals: tensor calculation against the derived formulas
rng = np.random.default_rng(4)
worst = 0.0
for trial in range(40):
    c11 = rng.uniform(50, 300)
    c12 = c11 * rng.uniform(-0.4, 0.9)
    c44 = rng.uniform(10, 200)
    zener = 2 * c44 / (c11 - c12)
    biaxial = c11 + c12 - 2 * c12**2 / c11
    c6 = stiffness(c11, c12, c44, CUBE)
    q = film(c6)
    cut = c12**2 / c11
    formula = np.array([[c11-cut, c12-cut, 0], [c12-cut, c11-cut, 0],
                        [0, 0, c44]])
    assert np.allclose(q, formula, rtol=1e-10, atol=1e-9)
    compliance = np.linalg.inv(c6)[np.ix_(IN_PLANE, IN_PLANE)]
    q_inverse = np.linalg.inv(compliance)
    assert np.allclose(q_inverse, formula, rtol=1e-9, atol=1e-8)
    worst = max(worst, abs(shear_ratio(q_inverse) / zener - 1))
    # rotation of the axes within the film plane
    angle = rng.uniform(0, np.pi)
    qr = film(stiffness(c11, c12, c44, turned(angle)))
    cc, ss = np.cos(2 * angle)**2, np.sin(2 * angle)**2
    assert np.isclose(qr[2, 2], c44 * cc + (c11 - c12) / 2 * ss)
    assert np.isclose((qr[0, 0] - qr[0, 1]) / 2, (c11 - c12) / 2 * cc + c44 * ss)
    assert np.isclose(qr[0, 0], qr[1, 1])
    # Young's moduli from the full bulk compliance
    y100 = 1 / np.linalg.inv(c6)[0, 0]
    c6d = stiffness(c11, c12, c44, turned(np.pi / 4))
    y110 = 1 / np.linalg.inv(c6d)[0, 0]
    assert np.isclose(1 / y100, 1 / (2 * biaxial) + 1 / (2 * (c11 - c12)))
    assert np.isclose(1 / y110, 1 / (2 * biaxial) + 1 / (4 * c44))
    # the (111) film is isotropic in its plane
    q111 = film(stiffness(c11, c12, c44, FRAME111))
    assert np.isclose(shear_ratio(q111), 1.0)
    assert np.isclose(q111[0, 0], q111[1, 1])
    assert np.allclose(q111[:2, 2], 0, atol=1e-8)
    assert np.isclose(q111[2, 2], 3*c44*(c11-c12) / (2*(c11-c12+c44)))
assert worst < 1e-9

# Worked example: round model parameters
C11, C12, C44 = 160.0, 60.0, 80.0      # GPa
misfit, probe = 0.01, 0.001            # strains
thickness = 8.0                        # nm
A = 2 * C44 / (C11 - C12)
bulk = stiffness(C11, C12, C44, CUBE)
Q = film(bulk)
M = Q[0, 0] + Q[0, 1]
Q45 = film(stiffness(C11, C12, C44, turned(np.pi / 4)))
bulk111 = stiffness(C11, C12, C44, FRAME111)
Q111 = film(bulk111)
stress = (Q @ [misfit, misfit, 0])[0]
normal_strain = -bulk[2, 0] * 2 * misfit / bulk[2, 2]
probe_cube = (Q @ [probe, -probe, 0])[0]
probe_diag = (Q45 @ [probe, -probe, 0])[0]
assert np.isclose(probe_diag / probe_cube, A)
E100 = 1 / np.linalg.inv(Q)[0, 0]
E110 = 1 / np.linalg.inv(Q45)[0, 0]
assert abs(E110 / E100 - A) > 0.1

# Mode form of the film energy against direct numerical minimization
trial_strain = np.array([0.7, -0.2, 0.5])


def full_energy(out):
    strain = np.zeros(6)
    strain[IN_PLANE], strain[OUT_OF_PLANE] = trial_strain, out
    return 0.5 * strain @ bulk @ strain


minimum = minimize(full_energy, [0.1, 0.2, -0.1]).fun
a, b, g = trial_strain
biaxial = C11 + C12 - 2 * C12**2 / C11
modes = biaxial*(a+b)**2/4 + (C11-C12)*(a-b)**2/4 + C44*g**2/2
assert abs(minimum / modes - 1) < 1e-6

# Third-order elasticity: rough typical constants in GPa
C111, C112, C123, C144, C155, C456 = -800., -450., -60., 10., -300., -60.
energy3 = (C111 * (e1**3 + e2**3 + e3**3) / 6
           + C112 * (e1**2*(e2+e3) + e2**2*(e1+e3) + e3**2*(e1+e2)) / 2
           + C123 * e1*e2*e3 + C144 * (e1*g4**2 + e2*g5**2 + e3*g6**2) / 2
           + C155 * (g4**2*(e2+e3) + g5**2*(e1+e3) + g6**2*(e1+e2)) / 2
           + C456 * g4*g5*g6)
total = (energy2.subs({s11: C11, s12: C12, s44: C44}) + energy3)
total = total.subs({g4: 0, g5: 0})
energy_fn = sp.lambdify((e1, e2, e3, g6), total)
slope_fn = sp.lambdify((e1, e2, e3, g6), sp.diff(total, e3))


def relaxed_normal(x, y, shear):
    return brentq(lambda z: slope_fn(x, y, z, shear), -0.05, 0.05, xtol=1e-15)


def relaxed_energy(x, y, shear):
    return energy_fn(x, y, relaxed_normal(x, y, shear), shear)


d = 2e-4
w0 = relaxed_energy(misfit, misfit, 0)
stretch = (relaxed_energy(misfit + d, misfit - d, 0)
           + relaxed_energy(misfit - d, misfit + d, 0) - 2 * w0) / (2 * d**2)
shear66 = (relaxed_energy(misfit, misfit, d)
           + relaxed_energy(misfit, misfit, -d) - 2 * w0) / d**2
ratio_strained = 2 * shear66 / stretch
z0 = relaxed_normal(misfit, misfit, 0)
tangent66 = C44 + C144 * z0 + 2 * C155 * misfit
tangent_diff = C11 - C12 + (C111 - C112) * misfit + (C112 - C123) * z0
assert abs(ratio_strained / (2 * tangent66 / tangent_diff) - 1) < 1e-5

# Other neglected effects, with rough typical inputs
miscut = 4.0                                     # degrees
ratio_miscut = shear_ratio(film(stiffness(C11, C12, C44,
                                          tilted(np.radians(miscut)))))
surface_modulus = 5.0                            # N/m; N/m per nm = GPa
surface_share = surface_modulus / thickness / C44
temperature_step = 500.0                         # K
expansion_difference, softening = 2e-6, 1e-4     # per K
thermal_share = expansion_difference * temperature_step / misfit
softening_share = softening * temperature_step
burgers, poisson = 0.4, C12 / (C11 + C12)        # nm, -
cos_line, cos_slip = 0.5, 0.5                    # 60-degree dislocation
length = (burgers * (1 - poisson * cos_line**2)
          / (8 * np.pi * (1 + poisson) * misfit * cos_slip))
critical = brentq(lambda h: h - length * (np.log(h / burgers) + 1), length, 500)
assert thickness < critical

print(f"C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"misfit strain = {100*misfit:.2f} %")
print(f"film thickness = {thickness:.1f} nm")
print(f"elimination term C12^2/C11 = {C12**2/C11:.2f} GPa")
print(f"Q11 = {Q[0,0]:.2f} GPa")
print(f"Q12 = {Q[0,1]:.2f} GPa")
print(f"Q66 = {Q[2,2]:.2f} GPa")
print(f"Q11-Q12 = {Q[0,0]-Q[0,1]:.2f} GPa")
print(f"bulk Zener ratio A = {A:.4f}")
print(f"film ratio 2Q66/(Q11-Q12) = {shear_ratio(Q):.4f}")
print(f"largest relative error, 40 random crystals = {worst:.1e}")
print(f"C11+C12 (normal strain clamped) = {C11+C12:.2f} GPa")
print(f"biaxial modulus M = {M:.2f} GPa")
print(f"normal strain = {100*normal_strain:.3f} %")
print(f"film stress = {stress:.3f} GPa")
print(f"probe strain (+/-) = {100*probe:.2f} %")
print(f"probe stress, cube axes = {probe_cube:.4f} GPa")
print(f"probe stress, diagonal axes = {probe_diag:.4f} GPa")
print(f"probe stress ratio = {probe_diag/probe_cube:.4f}")
print(f"film ratio in axes turned 45 deg = {shear_ratio(Q45):.4f}")
print(f"Young's modulus E100 = {E100:.2f} GPa")
print(f"Young's modulus E110 = {E110:.2f} GPa")
print(f"E110/E100 = {E110/E100:.4f}")
print(f"(111) shear stiffness, clamped = {bulk111[5,5]:.2f} GPa")
print(f"(111) shear stiffness, free = {Q111[2,2]:.2f} GPa")
print(f"(111) film ratio = {shear_ratio(Q111):.4f}")
print(f"C111, C112, C123 = {C111:.0f}, {C112:.0f}, {C123:.0f} GPa")
print(f"C144, C155, C456 = {C144:.0f}, {C155:.0f}, {C456:.0f} GPa")
print(f"third-order: normal strain = {100*z0:.3f} %")
print(f"third-order: tangent Q66 = {shear66:.2f} GPa")
print(f"third-order: tangent Q11-Q12 = {stretch:.2f} GPa")
print(f"third-order: tangent ratio = {ratio_strained:.4f}")
print(f"third-order: shift of ratio = {100*(ratio_strained/A-1):.2f} %")
print(f"film stress relative to C44 = {100*stress/C44:.2f} %")
print(f"miscut angle = {miscut:.1f} deg")
print(f"ratio with miscut = {ratio_miscut:.4f}")
print(f"shift from miscut = {100*(ratio_miscut/A-1):.2f} %")
print(f"surface modulus = {surface_modulus:.1f} N/m")
print(f"surface elasticity relative to C44 = {100*surface_share:.2f} %")
print(f"temperature step = {temperature_step:.0f} K")
print(f"expansion difference = {expansion_difference:.1e} 1/K")
print(f"thermal mismatch / misfit = {100*thermal_share:.1f} %")
print(f"softening coefficient = {softening:.1e} 1/K")
print(f"thermal softening of stiffness = {100*softening_share:.1f} %")
print(f"Burgers vector length = {burgers:.2f} nm")
print(f"Poisson ratio in dislocation estimate = {poisson:.3f}")
print(f"cosines (line, slip) = {cos_line:.2f}, {cos_slip:.2f}")
print(f"critical thickness estimate = {critical:.2f} nm")
print("PASS")
```

Output:

```
C11, C12, C44 = 160, 60, 80 GPa
misfit strain = 1.00 %
film thickness = 8.0 nm
elimination term C12^2/C11 = 22.50 GPa
Q11 = 137.50 GPa
Q12 = 37.50 GPa
Q66 = 80.00 GPa
Q11-Q12 = 100.00 GPa
bulk Zener ratio A = 1.6000
film ratio 2Q66/(Q11-Q12) = 1.6000
largest relative error, 40 random crystals = 8.9e-16
C11+C12 (normal strain clamped) = 220.00 GPa
biaxial modulus M = 175.00 GPa
normal strain = -0.750 %
film stress = 1.750 GPa
probe strain (+/-) = 0.10 %
probe stress, cube axes = 0.1000 GPa
probe stress, diagonal axes = 0.1600 GPa
probe stress ratio = 1.6000
film ratio in axes turned 45 deg = 0.6250
Young's modulus E100 = 127.27 GPa
Young's modulus E110 = 167.16 GPa
E110/E100 = 1.3134
(111) shear stiffness, clamped = 70.00 GPa
(111) shear stiffness, free = 66.67 GPa
(111) film ratio = 1.0000
C111, C112, C123 = -800, -450, -60 GPa
C144, C155, C456 = 10, -300, -60 GPa
third-order: normal strain = -0.746 %
third-order: tangent Q66 = 73.93 GPa
third-order: tangent Q11-Q12 = 99.41 GPa
third-order: tangent ratio = 1.4873
third-order: shift of ratio = -7.04 %
film stress relative to C44 = 2.19 %
miscut angle = 4.0 deg
ratio with miscut = 1.5971
shift from miscut = -0.18 %
surface modulus = 5.0 N/m
surface elasticity relative to C44 = 0.78 %
temperature step = 500 K
expansion difference = 2.0e-06 1/K
thermal mismatch / misfit = 10.0 %
softening coefficient = 1.0e-04 1/K
thermal softening of stiffness = 5.0 %
Burgers vector length = 0.40 nm
Poisson ratio in dislocation estimate = 0.273
cosines (line, slip) = 0.50, 0.50
critical thickness estimate = 9.78 nm
PASS
```
